# Water-to-hydrogen ratio at which silicon and its oxide coexist

## Problem

Steam oxidises silicon according to

$$
\mathrm{Si(s)}+2\,\mathrm{H_2O(g)}\;\rightarrow\;\mathrm{SiO_2(s)}+2\,\mathrm{H_2(g)} .
$$

At $T=1200$ K the standard Gibbs energy of this reaction is $\Delta G^\circ=-334$ kJ/mol. "Per mole" means per mole of the reaction as written: one mole of silicon and two moles of water.

1. At what ratio $r=p_{\rm w}/p_{\rm h}$ of water pressure to hydrogen pressure can silicon and its oxide coexist in equilibrium?
2. A silicon wafer is baked at 1200 K in 760 Torr of hydrogen before epitaxy. Which way does the reaction run if the gas holds 10 parts of water per billion parts of hydrogen (ppb), and which way at 100 ppb?
3. Silicon also forms the vapour SiO. How does this change the amount of water that a sealed vessel can hold before oxide appears?

The gas is taken as ideal and the solids as pure and bulk. The small effect of pressure on the solids is neglected. Energies are per formula unit, and $kT$ is treated as an energy, so the formulas hold in atomic units or any other consistent units.

## First estimate by scaling

Under standard conditions the reaction lowers the Gibbs energy by about 3.5 eV per silicon atom, and $kT$ is about 0.1 eV. The gain is therefore some 35 thermal units.

At coexistence this gain must be cancelled by the cost of taking water from a gas that holds very little of it and adding hydrogen to a gas that is full of it. Exchanging one water molecule for one hydrogen molecule costs an energy of order $kT\ln(p_{\rm h}/p_{\rm w})$. Two molecules are exchanged, so each exchange must absorb about 17.5 thermal units:

$$
r\sim e^{-17.5}\approx 2.5\times10^{-8}.
$$

This argument does not yet show whether a numerical prefactor or the total pressure enters. Because the energy sits in an exponent, the rounded inputs also matter.

## Exact solution

**The condition for equilibrium.** Let $\xi$ count the reaction events. One event consumes one Si and two H$_2$O and makes one SiO$_2$ and two H$_2$:

$$
dN_{\rm Si}=-d\xi,\quad dn_{\rm w}=-2\,d\xi,\quad dN_{\rm ox}=d\xi,\quad dn_{\rm h}=2\,d\xi .
$$

The Gibbs energy of the solids and the gas is

$$
G=N_{\rm Si}\mu^\circ_{\rm Si}+N_{\rm ox}\mu^\circ_{\rm ox}+\sum_i n_i\mu_i,\qquad
\mu_i=\mu_i^\circ+kT\ln\frac{p_i}{p^\circ},
$$

where $p^\circ=1$ bar is the standard pressure, $p_i=p\,n_i/n$ is the partial pressure of gas $i$, and $n=\sum_i n_i$. When the amounts change at fixed $T$ and $p$, the chemical potentials of the gases change too. Their contribution vanishes:

$$
\sum_i n_i\,d\mu_i=kT\sum_i n_i\left(\frac{dn_i}{n_i}-\frac{dn}{n}\right)=kT\,(dn-dn)=0 .
$$

Only the explicit changes in the amounts remain, so

$$
\frac{dG}{d\xi}=\mu^\circ_{\rm ox}-\mu^\circ_{\rm Si}+2\mu_{\rm h}-2\mu_{\rm w}.
$$

Inserting the gas potentials and collecting the standard terms gives

$$
\frac{dG}{d\xi}
=\underbrace{\mu^\circ_{\rm ox}+2\mu^\circ_{\rm h}-\mu^\circ_{\rm Si}-2\mu^\circ_{\rm w}}_{\Delta G^\circ}
+2kT\ln\frac{p_{\rm h}}{p^\circ}-2kT\ln\frac{p_{\rm w}}{p^\circ}
=\Delta G^\circ-2kT\ln r .
$$

The standard pressure cancels because as many gas molecules are made as are consumed.

While both solids are present, $\xi$ can move in either direction. Equilibrium then requires $dG/d\xi=0$, which gives

$$
\boxed{\,r^*=\exp\!\left(\frac{\Delta G^\circ}{2kT}\right)}
$$

To see that this is a minimum, differentiate once more. From $\ln r=\ln n_{\rm w}-\ln n_{\rm h}$ it follows that $d\ln r/d\xi=-2/n_{\rm w}-2/n_{\rm h}$, and therefore

$$
\frac{d^2G}{d\xi^2}=4kT\left(\frac1{n_{\rm w}}+\frac1{n_{\rm h}}\right)>0 .
$$

The stationary point is thus the single minimum. If one solid runs out before $r$ reaches $r^*$, the reaction stops there and the two solids do not coexist.

**The number.** In electronvolts, $\Delta G^\circ=-3.4617$ eV and $kT=0.10341$ eV, so

$$
\frac{\Delta G^\circ}{2kT}=\frac{-3.4617}{0.20682}=-16.738,
\qquad r^*=e^{-16.738}=5.4\times10^{-8}.
$$

If $\Delta G^\circ$ were 2 kJ/mol less negative, $r^*$ would be larger by a factor of 1.11, which takes it from $5.4\times10^{-8}$ to $5.9\times10^{-8}$, so even the second digit is uncertain at that level of input error.

The convention for the mole matters far more. Had $-334$ kJ/mol referred to one mole of water, the factor 2 in the denominator would be absent and the ratio would be $2.9\times10^{-15}$, the square of $r^*$.

The result can also be reached without an equilibrium formula, by numerical minimisation of $G$. This was done at 760 Torr, at 20 Torr, and at 760 Torr with three inert molecules for each molecule of hydrogen or water. All three minima lie at $r=5.38\times10^{-8}$.

**The direction of reaction in the bake.** Since $\Delta G^\circ=2kT\ln r^*$, the slope of $G$ can be written as

$$
\frac{dG}{d\xi}=2kT\ln\frac{r^*}{r}.
$$

In 760 Torr of hydrogen, coexistence requires a water pressure of $5.38\times10^{-8}\times760=4.1\times10^{-5}$ Torr, or 54 ppb. For the two gases in the problem,

$$
10\ \text{ppb}:\quad 0.2068\,\ln\frac{53.8}{10}=+0.348\ \text{eV},
\qquad
100\ \text{ppb}:\quad 0.2068\,\ln\frac{53.8}{100}=-0.128\ \text{eV}.
$$

At 10 ppb oxidation would raise $G$, so hydrogen reduces bulk oxide. By this reaction alone, reduction in a closed gas stops once the water it releases has raised the content to 54 ppb. At 100 ppb oxidation lowers $G$, so this reaction favours oxide. These signs hold for water contents that are actually present at the solid, which becomes important once SiO is included.

**Effect of temperature.** From $\Delta G^\circ=\Delta H^\circ-T\Delta S^\circ$ and $d\Delta G^\circ/dT=-\Delta S^\circ$,

$$
\frac{d}{dT}\frac{\Delta G^\circ}{T}=-\frac{\Delta S^\circ}{T}-\frac{\Delta G^\circ}{T^2}=-\frac{\Delta H^\circ}{T^2},
\qquad
\frac{d\ln r^*}{dT}=-\frac{\Delta H^\circ}{2kT^2}.
$$

The reaction is exothermic, with $\Delta H^\circ$ roughly $-4.2$ eV, so $r^*$ rises on heating. If $\Delta H^\circ$ is held constant, a rise of 10 K multiplies $r^*$ by 1.18. A hotter bake therefore tolerates more water.

**A second case: SiO in a sealed vessel.** The two solids also react with each other, $\mathrm{Si}+\mathrm{SiO_2}\rightarrow2\,\mathrm{SiO(g)}$, with a Gibbs energy $\Delta G_{\rm s}$ of roughly 3.1 eV at 1200 K. Equilibrium requires $\Delta G_{\rm s}+2kT\ln(p_{\rm s}/p^\circ)=0$, so the SiO pressure over both solids is

$$
p_{\rm s}=p^\circ\exp\!\left(-\frac{\Delta G_{\rm s}}{2kT}\right)\approx2.3\times10^{-4}\ \text{Torr}.
$$

This leaves $r^*$ unchanged, but it adds a second condition for full equilibrium. The SiO pressure is 5.7 times the coexistence pressure of water, so at coexistence most of the oxygen in the gas is carried by SiO.

Now take a rigid vessel at 1200 K that contains excess silicon and 760 Torr of hydrogen, and load it with water at pressure $p_{\rm load}$. At first there is no SiO or oxide. The reaction $\mathrm{Si}+\mathrm{H_2O}\rightarrow\mathrm{SiO}+\mathrm{H_2}$ turns water into SiO. The silicon is taken as pure, so it dissolves no oxygen, and adsorption on surfaces is neglected. Each oxygen atom then stays in one of these two gases until oxide forms:

$$
p_{\rm load}=p_{\rm w}+p_{\rm SiO}.
$$

Equilibrium of this reaction fixes $p_{\rm SiO}\,p_{\rm h}/p_{\rm w}$. The hydrogen pressure hardly changes, so $p_{\rm SiO}/p_{\rm w}$ is a constant. Its value must be the one found at coexistence, 5.7, because all three reactions are in equilibrium there. Both pressures therefore grow in proportion to the load, and they reach their coexistence values together. Oxide appears when

$$
p_{\rm load}>r^*p_{\rm h}+p_{\rm s}\approx2.7\times10^{-4}\ \text{Torr},
$$

which is about 360 ppb. A load of 100 ppb leaves only $100/(1+5.7)\approx15$ ppb as water, below the 54 ppb needed, and no bulk oxide remains at equilibrium. The opposite sign found above applies to gas that still holds 100 ppb of water at the surface.

The two terms scale differently. At low hydrogen pressure the threshold tends to $p_{\rm s}$, which does not depend on hydrogen. When $r^*p_{\rm h}$ is much larger than $p_{\rm s}$, the threshold tends to $r^*p_{\rm h}$, and SiO can be ignored. With the values used here the two terms are equal only at about 5.7 atm of hydrogen, so a bake at or below atmospheric pressure never reaches this limit.

## Comparison of the estimate and the solution

The scaling estimate, $2.5\times10^{-8}$, is a little less than half the exact value for this model. The derivation shows that no prefactor was missed: equal numbers of gas molecules on the two sides remove the standard pressure, and the formula is a pure exponential. The discrepancy comes from rounding. Replacing 0.10341 eV by 0.1 eV changes the exponent from $-16.74$ to $-17.31$, and replacing 3.46 eV by 3.5 eV takes it to $-17.5$. The total change of 0.76 corresponds to a factor $e^{0.76}\approx2.1$.

## The model beside a real bake

Hydrogen baking of silicon near 1200 K is a real step before epitaxy, and water at the ppb level is a relevant impurity there. The pressure and water contents used here are round values. The assumption that a flow reactor breaks most plainly is that of a closed gas: fresh water arrives and SiO is carried away. The step from 54 to about 360 ppb shows how much SiO can matter in the sealed limit if the silicon exchanges no dissolved oxygen with the gas. Real silicon can take up or release oxygen, and surfaces adsorb some, so the threshold in a real sealed vessel can be quite different. Ten litres of the gas at 360 ppb hold about $2\times10^{16}$ oxygen atoms, while one monolayer on one face of a 300 mm wafer is about $5\times10^{17}$ atoms. Nor does this step fix the threshold in a flow, which also depends on transport and surface rates. In the limit of fast surface reactions and diffusion through one stagnant layer, the water arriving balances the SiO leaving, $D_{\rm w}(p_{\rm feed}-p_{\rm w})=D_{\rm s}\,p_{\rm SiO}$, and the threshold becomes $r^*p_{\rm h}+(D_{\rm s}/D_{\rm w})\,p_{\rm s}$. With a rough ratio of diffusion coefficients of 0.7 to 0.8 this is near 280 ppb, so in that limit a feed of 100 ppb would not oxidise the wafer. The SiO term is itself rough, since an error of 0.1 eV in $\Delta G_{\rm s}$ changes $p_{\rm s}$ by a factor of about 1.6. Tabulated data for quartz and SiO give a value nearer 3.0 eV, which would raise $p_{\rm s}$ to about $3.8\times10^{-4}$ Torr and the threshold to about 550 ppb. The figures 5.7, 15 ppb and 360 ppb are therefore good only to within such a factor, although the conclusion for a load of 100 ppb is unchanged.

The oxide may also differ from the bulk solid assumed. If it is amorphous and its free energy lies roughly 0.05 eV per SiO$_2$ above that of the solid to which $\Delta G^\circ$ refers, $r^*$ rises by a factor of 1.27. The same shift lowers $\Delta G_{\rm s}$, so $p_{\rm s}$ and the sealed-vessel threshold rise by 1.27 as well, the latter to about 460 ppb. Oxide grown on a wafer is amorphous, so this case is the relevant one.

For a thin film, let $\Delta\sigma$ be the energy per area of its surface and interface, minus that of bare silicon. A film of area $A$ and thickness $d$ contains $Ad/v$ formula units of volume $v$. It has the same free energy as the bare surface when

$$
\frac{Ad}{v}\left(\Delta G^\circ-2kT\ln r\right)+A\,\Delta\sigma=0
\quad\Rightarrow\quad
r=r^*\exp\!\left(\frac{\Delta\sigma\,v}{2kT\,d}\right).
$$

With rough values $|\Delta\sigma|=3.1$ eV/nm$^2$ and $v=0.045$ nm$^3$, a 1 nm film changes the ratio by a factor of 2.0 upward or 0.5 downward, depending on the sign of $\Delta\sigma$. This ratio only compares film with bare surface at fixed thickness. With constant $\Delta\sigma$ the film still thickens for $r>r^*$ and thins for $r<r^*$, so it is not stable in thickness at the shifted ratio. At this thickness a constant $\Delta\sigma$ is itself a crude assumption.

Non-ideality of the gas is minor by comparison. A hydrogen virial coefficient of roughly 0.03 nm$^3$, with the hydrogen–water coefficient set to zero, shifts the ratio by a relative amount of about $4\times10^{-4}$. The shift is proportional to the difference of the two coefficients, so a positive hydrogen–water coefficient of similar size would make it smaller.

## Computed results

```
Temperature: 1200 K
Standard Gibbs energy, given: -334 kJ/mol
Standard Gibbs energy per Si: -3.4617 eV
Thermal energy kT: 0.10341 eV
Exponent dG/(2kT): -16.7379 (no unit)
Equilibrium constant: 3.454e+14 (no unit)
Coexistence ratio H2O/H2, formula: 5.380e-08 (no unit)
Ratio from energy minimum, case 1: 5.380e-08 (no unit)
Ratio from energy minimum, case 2: 5.380e-08 (no unit)
Ratio from energy minimum, case 3: 5.380e-08 (no unit)
Ratio if dG were per H2O: 2.89e-15 (no unit)
Hydrogen pressure: 760 Torr
Coexistence water pressure: 4.089e-05 Torr
Coexistence water content: 53.8 ppb of H2
Oxidation energy at 10 ppb water: +0.348 eV per Si
Oxidation energy at 100 ppb water: -0.128 eV per Si
Rough reaction enthalpy: -4.2 eV per Si
Ratio factor for 10 K heating: 1.18
Ratio factor for dG +2 kJ/mol: 1.11
Rough Gibbs energy of Si+SiO2->2SiO: 3.1 eV
Rough SiO pressure at coexistence: 2.3e-04 Torr
SiO pressure / water pressure: 5.7
Sealed-vessel water threshold: 2.7e-04 Torr
Same threshold relative to H2: 359 ppb
Rough amorphous free energy: 0.05 eV per SiO2
Ratio factor, amorphous oxide: 1.27
Rough film excess energy: 3.1 eV/nm2
Rough volume per SiO2: 0.045 nm3
Film thickness: 1.0 nm
Ratio factor, thin film, positive excess: 2.0
Ratio factor, thin film, negative excess: 0.5
Rough H2 virial coefficient: 0.03 nm3
Relative ratio shift, non-ideal gas: 4e-04
```
